# Transient hydrogen permeation and diffusivity from the breakthrough curve: verification in Python

```python
"""Transient hydrogen permeation through a metal membrane.

Result under test: for a membrane of thickness L, initially empty, with entry
concentration c0 and exit concentration zero, the exit flux J obeys
    J/J_steady = 1 + 2 sum_n (-1)^n exp(-n^2 pi^2 tau),   tau = D t / L^2,
and the time lag of the exit charge is L^2/(6 D) when trapping is negligible.
Symbols: D lattice diffusivity; w = D/(k L) surface resistance, where k is the
surface transfer coefficient; a trapped/lattice hydrogen ratio at low filling;
s trap saturation parameter, so trapped/c0 = a c/(1+s c) with c in units of c0.
The transients come from a finite-volume solver that uses none of the formulas.
"""
import numpy as np
from scipy import constants
from scipy.integrate import odeint
from scipy.optimize import brentq

CELLS = 200


def permeate(times, w_in=0.0, w_out=0.0, constant_flux=False,
             a=0.0, s=0.0, release=0.0):
    """Exit flux (units D c0/L) and its time integral; times in L^2/D."""
    h = 1.0 / CELLS

    def rates(t, y):
        c, trapped = y[0:-1:2], y[1:-1:2]
        flux = np.empty(CELLS + 1)
        flux[0] = 1.0 if constant_flux else (1.0 - c[0]) / (w_in + h / 2)
        flux[1:-1] = (c[:-1] - c[1:]) / h
        flux[-1] = c[-1] / (w_out + h / 2)
        capture = release * (a * c - (1.0 + s * c) * trapped)
        dy = np.empty_like(y)
        dy[0:-1:2] = -np.diff(flux) / h - capture
        dy[1:-1:2] = capture
        dy[-1] = flux[-1]
        return dy

    y = odeint(rates, np.zeros(2 * CELLS + 1), times, tfirst=True,
               ml=2, mu=2, rtol=1e-8, atol=1e-10, mxstep=100000)
    return y[:, -3] / (w_out + h / 2), y[:, -1]


def late_series(tau):
    n = np.arange(1, 61)
    tau = np.atleast_1d(tau)[:, None]
    return 1 + 2 * np.sum((-1.0) ** n * np.exp(-(n * np.pi) ** 2 * tau), axis=1)


def early_series(tau, terms=20):
    odd = 2 * np.arange(terms) + 1
    tau = np.atleast_1d(tau)[:, None]
    return np.sum(2 / np.sqrt(np.pi * tau) * np.exp(-odd**2 / (4 * tau)), axis=1)


def series_derivative(tau, order):
    n = np.arange(1, 61)
    rate = -(n * np.pi) ** 2
    return 2 * np.sum((-1.0) ** n * rate**order * np.exp(rate * tau))


def measured_lag(times, flux, charge):
    return times[-1] - charge[-1] / flux[-1]


def trap_excess(a, s):
    """Relative increase of the time lag caused by saturable traps."""
    return 6 * a * (1 / (2 * s) + 1 / s**2 - (1 + s) * np.log(1 + s) / s**3)


# Flux curve: both series against the solver.
tau = np.linspace(0, 2, 801)
flux, charge = permeate(tau)
use = tau >= 0.02
assert np.max(np.abs(flux[use] - late_series(tau[use]))) < 1e-3
assert np.max(np.abs(flux[use] - early_series(tau[use]))) < 1e-3
assert np.allclose(late_series(tau[use]), early_series(tau[use]),
                   rtol=1e-8, atol=1e-12)
assert abs(measured_lag(tau, flux, charge) * 6 - 1) < 1e-3

# Characteristic points of the ideal curve.
tau_half = brentq(lambda x: late_series(x)[0] - 0.5, 0.05, 0.5)
tau_63 = brentq(lambda x: late_series(x)[0] - 0.63, 0.05, 0.5)
tau_bend = brentq(lambda x: series_derivative(x, 2), 0.05, 0.2)
tau_tangent = tau_bend - late_series(tau_bend)[0] / series_derivative(tau_bend, 1)
rise_at_lag = late_series(1 / 6)[0]
early_error = abs(early_series(0.3, 1)[0] / late_series(0.3)[0] - 1)
late_error = abs(2 * np.exp(-np.pi**2 * 0.2) / (1 - late_series(0.2)[0]) - 1)
assert early_error < 0.005 and late_error < 0.005

# Surface resistance on either face, and constant entry flux.
long_tau = np.linspace(0, 20, 4001)
for w in (0.1, 1.0):
    for face in ("w_in", "w_out"):
        f, q = permeate(long_tau, **{face: w})
        assert abs(f[-1] * (1 + w) - 1) < 1e-4
        predicted = (1 + 3 * w) / (1 + w) / 6
        assert abs(measured_lag(long_tau, f, q) / predicted - 1) < 1e-3
flux_cf, charge_cf = permeate(long_tau, constant_flux=True)
lag_cf = measured_lag(long_tau, flux_cf, charge_cf)
assert abs(lag_cf / 0.5 - 1) < 1e-3

# Saturable traps: the lag follows steady filling, whatever the trapping rate,
# provided the record is much longer than the trap release time.
for a_test, s_test, rate in ((2.0, 3.0, 5.0), (2.0, 3.0, 500.0),
                             (60.0, 100.0, 5.0)):
    f, q = permeate(long_tau, a=a_test, s=s_test, release=rate)
    excess = 6 * measured_lag(long_tau, f, q) - 1
    assert abs(excess / trap_excess(a_test, s_test) - 1) < 5e-3
    assert excess < min(a_test, 3 * a_test / s_test)

# Dilute fast traps: same shape on a stretched time axis.
flux_tr, charge_tr = permeate(2 * tau, a=1.0, release=1e4)
assert np.max(np.abs(flux_tr[use] - flux[use])) < 3e-3

# Worked example: annealed nickel foil, rough typical values.
L_um, D, T = 25.0, 6e-10, 298.0            # um, cm^2/s, K
i_steady, i_charging = 1.0, 1000.0         # uA/cm^2
L = L_um * 1e-4                            # cm
unit_time = L**2 / D                       # s
F = constants.N_A * constants.e
kT = constants.k * T / constants.e         # eV
c0 = i_steady * 1e-6 * L / (F * D)         # mol/cm^3


def readouts(times, current, passed_charge):
    """Diffusivities (cm^2/s) from five features of one record."""
    steady = current[-1]
    rise = current / steady
    lag = measured_lag(times, current, passed_charge)
    half = np.interp(0.5, rise, times)
    e = (rise > 0.02) & (rise < 0.6)
    e_slope = np.polyfit(1 / times[e], np.log(current[e] * np.sqrt(times[e])), 1)[0]
    m = (rise > 0.90) & (rise < 0.99)
    m_slope = np.polyfit(times[m], np.log(1 - rise[m]), 1)[0]
    slope = np.gradient(rise, times)
    k = np.argmax(slope)
    intercept = times[k] - rise[k] / slope[k]
    return {"time lag": L**2 / (6 * lag),
            "half-rise": tau_half * L**2 / half,
            "early slope": -L**2 / (4 * e_slope),
            "late slope": -m_slope * L**2 / np.pi**2,
            "tangent": tau_tangent * L**2 / intercept}


def record(times, f, q):
    return readouts(times * unit_time, f * i_steady, q * i_steady * unit_time)


clean = record(tau, flux, charge)
trapped = record(2 * tau, flux_tr, charge_tr)
wrong_entry = record(long_tau, flux_cf, charge_cf)
for name in clean:
    assert abs(clean[name] / D - 1) < 0.005
    assert abs(trapped[name] / (D / 2) - 1) < 0.01
assert wrong_entry["time lag"] / wrong_entry["late slope"] > 1.2

# Neglected effects for this foil.
density, molar_mass = 8.9, 58.69           # g/cm^3, g/mol, nickel
grain_um, sites_per_area = 200.0, 1.6e15   # columnar grains; sites/cm^2
lattice_sites = density / molar_mass * constants.N_A
filling = c0 * constants.N_A / lattice_sites
trap_fraction = 2 / (grain_um * 1e-4) * sites_per_area / lattice_sites


def boundary_trapping(binding, charging=1.0):
    boost = np.exp(binding / kT)
    a_gb, s_gb = trap_fraction * boost, charging * filling * boost
    return a_gb, s_gb, trap_excess(a_gb, s_gb)


a_gb, s_gb, excess_02 = boundary_trapping(0.2)
excess_03 = boundary_trapping(0.3)[2]
excess_03_low = boundary_trapping(0.3, 0.1)[2]
ceiling = 3 * trap_fraction / filling
assert excess_02 < excess_03 < ceiling
mobility_ratio = 10.0
boundary_flux = mobility_ratio * a_gb / (1 + s_gb)

# Charging balance: second-order recombination plus absorption = supply.
w_entry = i_steady / (2 * i_charging)
surface = brentq(lambda c: i_charging * c**2 + i_steady - i_charging, 0.5, 1.0)
assert abs((1 - surface) / w_entry - 1) < 1e-3
entry_bias = (1 + 3 * w_entry) / (1 + w_entry) - 1
w_one_percent = brentq(lambda w: (1 + 3 * w) / (1 + w) - 1.01, 0, 1)
k_exit = D / (w_one_percent * L)
activation = 0.41                          # eV, rough
drift = np.exp(activation / kT * (1 - T / (T + 1))) - 1
thickness_error_um, radius_cm = 0.5, 0.5
thickness_bias = (1 + thickness_error_um / L_um) ** 2 - 1

print("IDEAL CURVE (tau = D t/L^2, dimensionless)")
print(f"J/J_steady at the time lag: {rise_at_lag:.4f}")
print(f"tau at half rise: {tau_half:.4f}")
print(f"tau at 63 percent rise: {tau_63:.4f}")
print(f"tau at inflection: {tau_bend:.4f}")
print(f"tau of inflection-tangent intercept: {tau_tangent:.4f}")
print(f"one-term early form, error in J at tau=0.3: {100*early_error:.2f} %")
print(f"one-term late form, error in 1-J/Js at tau=0.2: {100*late_error:.2f} %")
print(f"solver lag, fixed concentration: {measured_lag(tau, flux, charge):.4f}")
print(f"solver lag, fixed entry flux: {lag_cf:.4f}")
print("NICKEL FOIL, INPUTS")
print(f"thickness: {L_um:.0f} um; temperature: {T:.0f} K")
print(f"diffusivity put in: {D:.2e} cm^2/s")
print(f"steady current: {i_steady:.1f} uA/cm^2")
print(f"charging current: {i_charging:.0f} uA/cm^2")
print("NICKEL FOIL, RESULTS")
print(f"L^2/D: {unit_time:.0f} s")
print(f"time lag L^2/(6D): {unit_time/6:.0f} s = {unit_time/21600:.3f} h")
print(f"half-rise time: {tau_half*unit_time:.0f} s")
print(f"tangent intercept time: {tau_tangent*unit_time:.0f} s")
print(f"entry concentration c0: {c0:.3e} mol/cm^3")
print(f"H per Ni atom at entry: {filling:.2e}")
print(f"exit charge deficit: {i_steady*unit_time/6:.0f} uC/cm^2")
print("APPARENT D in 1e-10 cm^2/s: clean | dilute traps a=1 | fixed entry flux")
for name in clean:
    print(f"{name}: {clean[name]*1e10:.3f} | {trapped[name]*1e10:.3f}"
          f" | {wrong_entry[name]*1e10:.3f}")
print("NEGLECTED EFFECTS")
print(f"grain size: {grain_um:.0f} um; trap sites per Ni: {trap_fraction:.2e}")
print(f"boundary sites per area: {sites_per_area:.1e} cm^-2")
print(f"0.2 eV traps: a = {a_gb:.4f}, s = {s_gb:.3f}")
print(f"lag increase, 0.2 eV traps: {100*excess_02:.2f} %")
print(f"lag increase, 0.3 eV traps: {100*excess_03:.2f} %")
print(f"same, entry concentration ten times lower: {100*excess_03_low:.1f} %")
print(f"ceiling for these sites, any binding: {100*ceiling:.2f} %")
print(f"boundary flux, 0.2 eV, constant diffusivity x{mobility_ratio:.0f}:"
      f" {100*boundary_flux:.1f} % of lattice flux")
print(f"entry resistance w: {w_entry:.1e}; lag increase: {100*entry_bias:.2f} %")
print(f"exit coefficient k for 1 % lag increase: {k_exit:.1e} cm/s")
print(f"D change per +1 K (activation {activation:.2f} eV): {100*drift:.1f} %")
print(f"D error for +{thickness_error_um:.1f} um in L: {100*thickness_bias:.1f} %")
print(f"edge spreading, order L/radius ({radius_cm:.1f} cm):"
      f" {100*L/radius_cm:.1f} %")
print("all good")
```

Running it gives:

```
IDEAL CURVE (tau = D t/L^2, dimensionless)
J/J_steady at the time lag: 0.6167
tau at half rise: 0.1388
tau at 63 percent rise: 0.1703
tau at inflection: 0.0918
tau of inflection-tangent intercept: 0.0505
one-term early form, error in J at tau=0.3: 0.13 %
one-term late form, error in 1-J/Js at tau=0.2: 0.27 %
solver lag, fixed concentration: 0.1667
solver lag, fixed entry flux: 0.5000
NICKEL FOIL, INPUTS
thickness: 25 um; temperature: 298 K
diffusivity put in: 6.00e-10 cm^2/s
steady current: 1.0 uA/cm^2
charging current: 1000 uA/cm^2
NICKEL FOIL, RESULTS
L^2/D: 10417 s
time lag L^2/(6D): 1736 s = 0.482 h
half-rise time: 1446 s
tangent intercept time: 526 s
entry concentration c0: 4.318e-05 mol/cm^3
H per Ni atom at entry: 2.85e-04
exit charge deficit: 1736 uC/cm^2
APPARENT D in 1e-10 cm^2/s: clean | dilute traps a=1 | fixed entry flux
time lag: 6.000 | 3.000 | 2.000
half-rise: 6.000 | 3.000 | 2.199
early slope: 6.001 | 3.007 | 3.709
late slope: 6.000 | 2.999 | 1.500
tangent: 6.003 | 3.005 | 3.955
NEGLECTED EFFECTS
grain size: 200 um; trap sites per Ni: 1.75e-06
boundary sites per area: 1.6e+15 cm^-2
0.2 eV traps: a = 0.0042, s = 0.687
lag increase, 0.2 eV traps: 0.32 %
lag increase, 0.3 eV traps: 1.56 %
same, entry concentration ten times lower: 8.5 %
ceiling for these sites, any binding: 1.85 %
boundary flux, 0.2 eV, constant diffusivity x10: 2.5 % of lattice flux
entry resistance w: 5.0e-04; lag increase: 0.10 %
exit coefficient k for 1 % lag increase: 4.8e-05 cm/s
D change per +1 K (activation 0.41 eV): 5.5 %
D error for +0.5 um in L: 4.0 %
edge spreading, order L/radius (0.5 cm): 0.5 %
all good
```
